# Level shifting in a generalized eigenproblem and a two-level self-consistent model: a numerical check

```python
"""Level shift in a generalized eigenproblem H c = eps S c.
Result under test: H + sigma*(S - S K S), with K = sum of c c^dagger over the
occupied eigenvectors of the same H, raises only unoccupied eigenvalues.
Two-level self-consistent model with real orbitals: a small admixture x of the
empty orbital is multiplied per iteration by (sigma - kappa)/(gap + sigma), so
the iteration is stable for sigma > (kappa - gap)/2 if gap + sigma > 0 and
gap + kappa > 0.
gap = eps_empty - eps_occupied, kappa = 4 U (c_empty^T W c_occupied)^2,
W = charge matrix of site 1 with augmentation, U = charge interaction.
Energies are in eV, charges in numbers of electrons.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import e as elementary_charge

# Many-level ultrasoft problem with complex matrices
rng = np.random.default_rng(7)
n_states, n_occ, test_shift = 6, 2, 3.0


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


projectors = (rng.normal(size=(n_states, 2))
              + 1j * rng.normal(size=(n_states, 2))) / 4
aug = np.array([[0.5, 0.1], [0.1, -0.2]])
S_big = np.eye(n_states) + projectors @ aug @ projectors.conj().T
assert np.linalg.eigvalsh(S_big)[0] > 0
H_big = random_hermitian(n_states)
eps_big, C_big = eigh(H_big, S_big)


def shifted_rises(orbitals):
    K = orbitals @ orbitals.conj().T
    H_shifted = H_big + test_shift * (S_big - S_big @ K @ S_big)
    return eigh(H_shifted, S_big)[0] - eps_big


rise_exact = shifted_rises(C_big[:, :n_occ])
expected_rise = np.r_[np.zeros(n_occ), np.full(n_states - n_occ, test_shift)]
assert np.allclose(rise_exact, expected_rise, atol=1e-10)
C_stale = eigh(H_big + 0.5 * random_hermitian(n_states), S_big)[1]
rise_stale = shifted_rises(C_stale[:, :n_occ])
assert rise_stale.min() > -1e-10 and rise_stale.max() < test_shift + 1e-10
assert rise_stale[:n_occ].max() > 1e-2

# Two-level self-consistent model
hop, U, D0, s_aug, b = 1.0, 6.0, -0.5, 0.2, 0.3
beta = np.array([1.0, b])
S = np.eye(2) + s_aug * np.outer(beta, beta)
W = np.diag([1.0, 0.0]) + s_aug * np.outer(beta, beta)
H0 = np.array([[0.0, -hop], [-hop, 0.0]]) + D0 * np.outer(beta, beta)


def charge(c):
    return 2 * c @ W @ c


def hamiltonian(q):
    return H0 + U * (q - 1) * W


def energy(c):
    return 2 * c @ H0 @ c + U / 2 * (charge(c) - 1) ** 2


def iterate(c, sigma):
    K = np.outer(c, c)
    H = hamiltonian(charge(c)) + sigma * (S - S @ K @ S)
    return eigh(H, S)[1][:, 0]


def normalized(c):
    return c / np.sqrt(c @ S @ c)


def measured_factor(ci, ca, sigma, x=1e-4):
    """Central difference of the actual iteration map."""
    out = []
    for sign in (1, -1):
        new = iterate(normalized(ci + sign * x * ca), sigma)
        out.append((ca @ S @ new) / (ci @ S @ new))
    return (out[0] - out[1]) / (2 * x)


def charge_history(c, sigma, steps=2000):
    history = [charge(c)]
    for _ in range(steps):
        c = iterate(c, sigma)
        history.append(charge(c))
    return np.array(history), c


def output_charge(q):
    return charge(eigh(hamiltonian(q), S)[1][:, 0])


q_grid = np.linspace(0, 2.1, 100)
assert np.all(np.diff([output_charge(q) for q in q_grid]) < 0)
q_star = brentq(lambda q: output_charge(q) - q, 0, 2.1, xtol=1e-14)
H_star = hamiltonian(q_star)
eps, C = eigh(H_star, S)
C = C * np.sign(C[0])
ci, ca = C.T
gap = eps[1] - eps[0]
w = ca @ W @ ci
kappa = 4 * U * w ** 2
sigma_c = (kappa - gap) / 2
w_eigs = eigh(W, S)[0]
sigma_g = U * (w_eigs[1] - w_eigs[0]) ** 2
assert kappa > gap

# The Hamiltonian is the energy gradient; the curvature is set by gap + kappa
trial, other = normalized(ci + 0.4 * ca), normalized(ca - 0.4 * ci)
h = 1e-5
slope = (energy(normalized(trial + h * other))
         - energy(normalized(trial - h * other))) / (2 * h)
assert np.isclose(slope, 4 * other @ hamiltonian(charge(trial)) @ trial,
                  rtol=1e-6)


def measured_curvature(c_occ, c_emp, x=1e-3):
    plus, minus = (energy(normalized(c_occ + s * x * c_emp)) for s in (1, -1))
    return (plus + minus - 2 * energy(c_occ)) / (2 * x ** 2)


assert np.isclose(measured_curvature(ci, ca), 2 * (gap + kappa), rtol=1e-4)

# Error factor and threshold from the real iteration map
for sigma in (0.0, 1.0, sigma_c, kappa, 2 * kappa):
    assert np.isclose(measured_factor(ci, ca, sigma),
                      (sigma - kappa) / (gap + sigma), atol=1e-5)
sigma_measured = brentq(lambda x: measured_factor(ci, ca, x) + 1, 0, kappa)
assert np.isclose(sigma_measured, sigma_c, atol=1e-4)

# Full runs from an orbital on site 1
start = normalized(np.array([1.0, 0.0]))
runs = {}
for name, sigma in (("0", 0.0), ("0.9 sigma_c", 0.9 * sigma_c),
                    ("1.1 sigma_c", 1.1 * sigma_c), ("kappa", kappa),
                    ("2 kappa", 2 * kappa)):
    history, final = charge_history(start, sigma)
    if sigma < sigma_c:
        assert abs(history[-1] - history[-3]) < 1e-8
        assert abs(history[-1] - history[-2]) > 0.1
        count = None
    else:
        assert abs(history[-1] - q_star) < 1e-9
        assert abs(final @ S @ ci) > 1 - 1e-9
        count = int(np.max(np.where(abs(history - q_star) > 1e-8)[0])) + 1
    runs[name] = (sigma, history, count)
assert runs["kappa"][2] < min(runs["1.1 sigma_c"][2], runs["2 kappa"][2])

# Energy bound from starts all around the circle of orbitals
for sigma in (sigma_g, 1.5 * sigma_g):
    for angle in np.linspace(0, np.pi, 60, endpoint=False):
        c = np.cos(angle) * ci + np.sin(angle) * ca
        for _ in range(15):
            new = iterate(c, sigma)
            distance2 = 2 - 2 * (c @ S @ new) ** 2
            bound = (sigma_g - sigma) * distance2
            assert energy(new) - energy(c) <= bound + 1e-10
            c = new

# Among real orbitals, a stationary orbital with the wrong order can attract the
# shifted iteration. It is unstable to a small imaginary admixture, which grows
# by sigma/(gap_trap + sigma) > 1 per iteration, since gap_trap < 0.
trap_history, trap = charge_history(ca, sigma_g)
eps_trap, C_trap = eigh(hamiltonian(charge(trap)), S)
assert abs(trap @ S @ C_trap[:, 1]) > 1 - 1e-9
gap_trap = eps_trap[0] - eps_trap[1]
kappa_trap = 4 * U * (C_trap[:, 0] @ W @ trap) ** 2
sigma_trap = (kappa_trap - gap_trap) / 2
assert gap_trap + kappa_trap > 0 and sigma_g > max(sigma_trap, -gap_trap)
assert np.isclose(measured_factor(trap, C_trap[:, 0], sigma_g),
                  (sigma_g - kappa_trap) / (gap_trap + sigma_g), atol=1e-5)
assert np.isclose(measured_curvature(trap, C_trap[:, 0]),
                  2 * (gap_trap + kappa_trap), rtol=1e-4)
assert energy(trap) > energy(ci)


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in np.ravel(values) + 0.0)


print(f"Many-level test: {n_states} states, {n_occ} occupied, "
      f"shift {test_shift:.1f} eV")
print("  original eigenvalues (eV):", row(eps_big))
print("  rises, K from same H (eV):", row(np.round(rise_exact, 8)))
print("  rises, stale K (eV):", row(rise_stale))
print(f"Model: hopping {hop} eV, U {U} eV, D0 {D0} eV")
print(f"  augmentation s {s_aug}, projector beta = (1, {b})")
print("S, row by row:", row(S))
print("W, row by row:", row(W))
print("H0, row by row (eV):", row(H0))
print(f"Self-consistent charge of site 1: {q_star:.6f} electrons")
print("Self-consistent H, row by row (eV):", row(H_star))
print("Eigenvalues, occupied and empty (eV):", row(eps))
print("Occupied orbital:", row(ci))
print("Empty orbital:", row(ca))
print(f"gap: {gap:.4f} eV")
print(f"coupling w: {w:.4f}")
print(f"kappa: {kappa:.4f} eV")
print(f"Error factor without shift: {-kappa / gap:.4f}")
print(f"Threshold sigma_c: {sigma_c:.4f} eV")
print(f"Threshold sigma_c: {sigma_c * elementary_charge:.4e} J")
print(f"Threshold from iteration map: {sigma_measured:.4f} eV")
print("Generalized eigenvalues of W:", row(w_eigs))
print(f"Energy-descent shift sigma_g: {sigma_g:.4f} eV")
print(f"Starting charge of site 1: {charge(start):.4f} electrons")
print("First charges without shift (electrons):", row(runs["0"][1][:6]))
print("First charges at sigma = kappa (electrons):",
      row(runs["kappa"][1][:6], 6))
for name, (sigma, history, count) in runs.items():
    factor = (sigma - kappa) / (gap + sigma)
    if count is None:
        ending = "two-cycle, charges " + row(np.sort(history[-2:]))
    else:
        ending = f"{count} iterations to 1e-8 electrons"
    print(f"sigma = {name}: {sigma:.4f} eV, factor {factor:.4f}, {ending}")
print(f"Ground-state energy: {energy(ci):.4f} eV")
print(f"Trap at sigma_g: charge {charge(trap):.4f} electrons")
print(f"  trap energy: {energy(trap):.4f} eV")
print(f"  trap gap (empty minus occupied): {gap_trap:.4f} eV")
print(f"  trap kappa: {kappa_trap:.4f} eV")
print(f"  shift above which trap attracts real orbitals: {sigma_trap:.4f} eV")
print("all assertions hold")
```

Printed output:

```
Many-level test: 6 states, 2 occupied, shift 3.0 eV
  original eigenvalues (eV): -3.6620 -2.1560 -1.3976 0.2233 1.1387 2.6621
  rises, K from same H (eV): 0.0000 0.0000 3.0000 3.0000 3.0000 3.0000
  rises, stale K (eV): 0.1752 0.3260 2.6831 2.8732 2.9586 2.9839
Model: hopping 1.0 eV, U 6.0 eV, D0 -0.5 eV
  augmentation s 0.2, projector beta = (1, 0.3)
S, row by row: 1.2000 0.0600 0.0600 1.0180
W, row by row: 1.2000 0.0600 0.0600 0.0180
H0, row by row (eV): -0.5000 -1.1500 -1.1500 -0.0450
Self-consistent charge of site 1: 1.064512 electrons
Self-consistent H, row by row (eV): -0.0355 -1.1268 -1.1268 -0.0380
Eigenvalues, occupied and empty (eV): -0.9987 1.0426
Occupied orbital: 0.6274 0.6839
Empty orbital: 0.6650 -0.7194
gap: 2.0413 eV
coupling w: 0.4920
kappa: 5.8091 eV
Error factor without shift: -2.8458
Threshold sigma_c: 1.8839 eV
Threshold sigma_c: 3.0183e-19 J
Threshold from iteration map: 1.8839 eV
Generalized eigenvalues of W: 0.0148 1.0000
Energy-descent shift sigma_g: 5.8240 eV
Starting charge of site 1: 2.0000 electrons
First charges without shift (electrons): 2.0000 0.0925 1.9451 0.0999 1.9443 0.1000
First charges at sigma = kappa (electrons): 2.000000 1.196315 1.064850 1.064512 1.064512 1.064512
sigma = 0: 0.0000 eV, factor -2.8458, two-cycle, charges 0.1000 1.9443
sigma = 0.9 sigma_c: 1.6955 eV, factor -1.1008, two-cycle, charges 0.5244 1.5790
sigma = 1.1 sigma_c: 2.0723 eV, factor -0.9084, 187 iterations to 1e-8 electrons
sigma = kappa: 5.8091 eV, factor 0.0000, 3 iterations to 1e-8 electrons
sigma = 2 kappa: 11.6183 eV, factor 0.4253, 24 iterations to 1e-8 electrons
Ground-state energy: -2.3970 eV
Trap at sigma_g: charge 1.1184 electrons
  trap energy: 1.6696 eV
  trap gap (empty minus occupied): -2.0501 eV
  trap kappa: 5.7595 eV
  shift above which trap attracts real orbitals: 3.9048 eV
all assertions hold
```
